# Augmentation charge in the Makov-Payne L^-3 term of a model ion: a numerical check

```python
"""Makov-Payne L^-3 term of a spherical ion in an ultrasoft description.

Result under test (Hartree atomic units, fixed density, cubic cell of side L):
    E_per - E_iso = -alpha q^2/(2 L) - 2 pi q M/(3 L^3),  M = integral r^2 n
n    : electron number density, smooth part plus augmentation part
q    : net charge Z - N;  alpha : Madelung constant of the cubic cell
If M is taken from the smooth density, the corrected energy is wrong by
    -2 pi q M_aug/(3 L^3),  M_aug = second radial moment of the augmentation.
Cell energies are reciprocal-lattice sums plus the core's own periodic energy,
put in as -alpha Z^2/(2 L) for a point charge Z. Their local G=0 energy is
N C/L^3, C = integral of (V_loc + Z/r); the result holds for this convention.
Isolated energies are radial integrals.
"""
import numpy as np
from scipy.constants import physical_constants
from scipy.integrate import quad
from scipy.interpolate import CubicSpline
from scipy.special import erf, erfc

HARTREE_EV = physical_constants["Hartree energy in eV"][0]

# ---------------- model parameters ----------------
N_el, Z_core = 10, 12
q = Z_core - N_el
zeta, r_c, r_in, sigma = 3.0, 1.8, 1.2, 0.6
cells = [10.0, 12.0, 14.0]


# ---------------- periodic Coulomb kernel, unit cube ----------------
def integer_vectors(m):
    a = np.arange(-m, m + 1)
    v = np.array(np.meshgrid(a, a, a, indexing="ij")).reshape(3, -1).T
    return v[np.any(v != 0, axis=1)].astype(float)


LATTICE = integer_vectors(6)


def reciprocal_part(point, eta):
    G = 2 * np.pi * LATTICE
    G2 = np.sum(G**2, axis=1)
    return np.sum(4 * np.pi / G2 * np.exp(-G2 / (4 * eta**2))
                  * np.cos(G @ point)) - np.pi / eta**2


def madelung(eta):
    R = np.linalg.norm(LATTICE, axis=1)
    return -(np.sum(erfc(eta * R) / R) + reciprocal_part(np.zeros(3), eta)
             - 2 * eta / np.sqrt(np.pi))


def kernel(point, eta=2.0):
    d = np.linalg.norm(LATTICE - point, axis=1)
    d0 = np.linalg.norm(point)
    return (np.sum(erfc(eta * d) / d) + erfc(eta * d0) / d0
            + reciprocal_part(point, eta))


alpha = madelung(2.0)
assert abs(alpha - madelung(2.7)) < 1e-10

# Angular average with a 26-point rule, exact through degree 7
radius, average = 0.1, 0.0
near = integer_vectors(1)
rule_weight = {1: 1 / 21, 2: 4 / 105, 3: 9 / 280}
for v in near:
    n2 = int(round(v @ v))
    average += rule_weight[n2] * kernel(radius * v / np.sqrt(n2))
quadratic_direct = average - 1 / radius + alpha
quadratic_formula = 2 * np.pi * radius**2 / 3
assert abs(quadratic_direct - quadratic_formula) < 1e-6

# ---------------- orbital and its smooth partner ----------------
norm2 = (2 * zeta)**7 / 720.0            # normalizes r^2 exp(-zeta r)
edge = np.sqrt(norm2) * np.exp(-zeta * r_c)
match = np.array([[1, r_c**2, r_c**4],
                  [0, 2 * r_c, 4 * r_c**3],
                  [0, 2, 12 * r_c**2]])
a0, a2, a4 = np.linalg.solve(match, edge * np.array([1, -zeta, zeta**2]))
smooth_orbital = np.poly1d([a4, 0, a2, 0, a0, 0, 0])   # radial function
smooth_square = smooth_orbital * smooth_orbital


def full_square(r):
    return norm2 * r**4 * np.exp(-2 * zeta * r)


# Uniform grid; r_in and r_c fall on Simpson panel edges
h = 0.0025
r = h * np.arange(2801)
r_safe = np.maximum(r, 1e-12)
w = np.full(r.size, 2.0)
w[1::2] = 4.0
w[0] = w[-1] = 1.0
w *= h / 3

# Radial distributions (4 pi r^2 times density) for N_el electrons
p_full = N_el * r**2 * full_square(r)
p_smooth = N_el * r**2 * np.where(r < r_c, smooth_square(r), full_square(r))
p_aug_true = p_full - p_smooth

# Pseudized augmentation: even polynomial inside r_in, same charge
slope = 4 / r_in - 2 * zeta
g = full_square(r_in)
targets = [g - smooth_square(r_in),
           g * slope - smooth_square.deriv(1)(r_in),
           g * (slope**2 - 4 / r_in**2) - smooth_square.deriv(2)(r_in),
           quad(lambda x: x**2 * (full_square(x) - smooth_square(x)),
                0, r_in, epsabs=1e-13)[0]]
powers = np.array([0, 2, 4, 6])
x = r_in
conditions = np.array([
    [x**k for k in powers],
    [k * x**(k - 1) if k else 0.0 for k in powers],
    [k * (k - 1) * x**(k - 2) if k else 0.0 for k in powers],
    [x**(k + 3) / (k + 3) for k in powers]])
coef = np.linalg.solve(conditions, targets)
inner = sum(c * r**k for c, k in zip(coef, powers))
p_aug = np.where(r < r_in, N_el * r**2 * inner, p_aug_true)
p_total = p_smooth + p_aug


def charge(p):
    return w @ p


def moment(p):
    return w @ (p * r**2)


N_smooth, N_aug = charge(p_smooth), charge(p_aug)
M_smooth, M_aug, M_total = moment(p_smooth), moment(p_aug), moment(p_total)
M_full = moment(p_full)
M_rescaled = M_smooth * N_el / N_smooth
assert abs(charge(p_total) - N_el) < 1e-7
assert abs(M_full - N_el * 14 / zeta**2) < 1e-7

# ---------------- isolated and periodic electrostatic energies ----------------
C_local = quad(lambda s: 4 * np.pi * Z_core * s * erfc(s / sigma), 0, 12 * sigma)[0]


def energy_isolated(p):
    enclosed = CubicSpline(r, p).antiderivative()(r)
    hartree = w @ (p * enclosed / r_safe)
    local = w @ (-Z_core * p * erf(r / sigma) / r_safe)
    return hartree + local


m_max = 48
squares = np.arange(-m_max, m_max + 1)**2
all_n2 = (squares[:, None, None] + squares[None, :, None]
          + squares[None, None, :]).ravel()
multiplicity = np.bincount(all_n2[all_n2 <= m_max**2])
shells = np.nonzero(multiplicity)[0]
shells = shells[shells > 0]
multiplicity = multiplicity[shells]


def energies_periodic(densities, L):
    G = 2 * np.pi * np.sqrt(shells) / L
    bessel = np.sinc(np.outer(G, r) / np.pi)
    v_local = -4 * np.pi * Z_core / G**2 * np.exp(-(G * sigma)**2 / 4)
    out = []
    for p in densities:
        form = bessel @ (w * p)
        hartree = np.sum(multiplicity * 2 * np.pi * form**2 / G**2) / L**3
        local = (np.sum(multiplicity * form * v_local)
                 + charge(p) * C_local) / L**3
        out.append(hartree + local - alpha * Z_core**2 / (2 * L))
    return out


def cubic_term(M, L):
    return -2 * np.pi * q * M / (3 * L**3)


iso_total, iso_full = energy_isolated(p_total), energy_isolated(p_full)
tol = 1e-6        # hartree: covers grid and reciprocal cutoff errors
rows = []
for L in cells:
    per_total, per_full = energies_periodic([p_total, p_full], L)
    monopole = -alpha * q**2 / (2 * L)
    direct = per_total - iso_total - monopole
    direct_full = per_full - iso_full - monopole
    assert abs(direct - cubic_term(M_total, L)) < tol
    assert abs(direct_full - cubic_term(M_full, L)) < tol
    # Error left when the smooth moment is used to correct the cell energy
    error_direct = per_total - monopole - cubic_term(M_smooth, L) - iso_total
    error_formula = -2 * np.pi * q * M_aug / (3 * L**3)
    assert abs(error_direct - error_formula) < tol
    # The unpseudized and rescaled moments must visibly fail
    error_full = per_total - monopole - cubic_term(M_full, L) - iso_total
    error_rescaled = per_total - monopole - cubic_term(M_rescaled, L) - iso_total
    assert abs(error_full) > 20 * tol and abs(error_rescaled) > 20 * tol
    rows.append((L, per_total - iso_total, monopole, direct,
                 cubic_term(M_total, L), cubic_term(M_smooth, L),
                 error_direct, error_formula, error_full, error_rescaled))

target_error = 0.010 / HARTREE_EV
L_needed = (2 * np.pi * abs(q * M_aug) / (3 * target_error))**(1 / 3)

# ---------------- printed results ----------------
print(f"electrons N = {N_el}, core charge Z = {Z_core}, net charge q = {q} e")
print(f"orbital exponent zeta = {zeta:.1f} 1/bohr")
print(f"r_c = {r_c:.1f}, r_in = {r_in:.1f}, sigma of V_loc = {sigma:.1f} bohr")
print(f"smooth polynomial a0, a2, a4 = {a0:.5f}, {a2:.5f}, {a4:.5f} (a.u.)")
print(f"Madelung constant alpha = {alpha:.6f}")
print(f"kernel r^2 term at r = {radius:.1f} L: direct {quadratic_direct:.7f}, "
      f"formula {quadratic_formula:.7f} (1/L)")
print(f"electrons in smooth density = {N_smooth:.4f}")
print(f"electrons in augmentation   = {N_aug:.4f}")
print(f"M smooth                    = {M_smooth:.4f} bohr^2")
print(f"M augmentation, pseudized   = {M_aug:.4f} bohr^2")
print(f"M augmentation, unpseudized = {moment(p_aug_true):.4f} bohr^2")
print(f"M total, pseudized aug.     = {M_total:.4f} bohr^2")
print(f"M total, unpseudized aug.   = {M_full:.4f} bohr^2")
print(f"M smooth rescaled to N      = {M_rescaled:.4f} bohr^2")
print(f"local G=0 integral C        = {C_local:.4f} hartree bohr^3")
print(f"isolated electrostatic energy = {iso_total:.6f} hartree")
for (L, shift, mono, direct, term, term_s, err, err_f, err_u, err_r) in rows:
    print(f"--- cell side L = {L:.1f} bohr, energies in hartree ---")
    print(f"E_per - E_iso, direct        = {shift:.6f}")
    print(f"monopole term                = {mono:.6f}")
    print(f"remainder, direct            = {direct:.6f}")
    print(f"L^-3 term, augmented moment  = {term:.6f}")
    print(f"L^-3 term, smooth moment     = {term_s:.6f}")
    print(f"error, smooth: direct {err:.6f}, formula {err_f:.6f}")
    print(f"error, unpseudized moment    = {err_u:.6f}")
    print(f"error, rescaled moment       = {err_r:.6f}")
print(f"smooth-moment error at L = {cells[0]:.1f} bohr: "
      f"{rows[0][6] * HARTREE_EV:.4f} eV")
print(f"augmented L^-3 term at L = {cells[0]:.1f} bohr: "
      f"{rows[0][4] * HARTREE_EV:.4f} eV")
print(f"local G=0 energy N C/L^3 at L = {cells[0]:.1f} bohr: "
      f"{N_el * C_local / cells[0]**3:.6f} hartree")
print(f"L for a smooth-moment error of 10 meV = {L_needed:.2f} bohr")
print("no test failed")
```

It prints:

```
electrons N = 10, core charge Z = 12, net charge q = 2 e
orbital exponent zeta = 3.0 1/bohr
r_c = 1.8, r_in = 1.2, sigma of V_loc = 0.6 bohr
smooth polynomial a0, a2, a4 = 0.71425, -0.31170, 0.03665 (a.u.)
Madelung constant alpha = 2.837297
kernel r^2 term at r = 0.1 L: direct 0.0209440, formula 0.0209440 (1/L)
electrons in smooth density = 4.1522
electrons in augmentation   = 5.8478
M smooth                    = 10.1707 bohr^2
M augmentation, pseudized   = 5.2409 bohr^2
M augmentation, unpseudized = 5.3849 bohr^2
M total, pseudized aug.     = 15.4116 bohr^2
M total, unpseudized aug.   = 15.5556 bohr^2
M smooth rescaled to N      = 24.4946 bohr^2
local G=0 integral C        = 13.5717 hartree bohr^3
isolated electrostatic energy = -73.935274 hartree
--- cell side L = 10.0 bohr, energies in hartree ---
E_per - E_iso, direct        = -0.632015
monopole term                = -0.567459
remainder, direct            = -0.064556
L^-3 term, augmented moment  = -0.064556
L^-3 term, smooth moment     = -0.042603
error, smooth: direct -0.021953, formula -0.021953
error, unpseudized moment    = 0.000603
error, rescaled moment       = 0.038047
--- cell side L = 12.0 bohr, energies in hartree ---
E_per - E_iso, direct        = -0.510242
monopole term                = -0.472883
remainder, direct            = -0.037359
L^-3 term, augmented moment  = -0.037359
L^-3 term, smooth moment     = -0.024654
error, smooth: direct -0.012704, formula -0.012704
error, unpseudized moment    = 0.000349
error, rescaled moment       = 0.022018
--- cell side L = 14.0 bohr, energies in hartree ---
E_per - E_iso, direct        = -0.428854
monopole term                = -0.405328
remainder, direct            = -0.023526
L^-3 term, augmented moment  = -0.023526
L^-3 term, smooth moment     = -0.015526
error, smooth: direct -0.008000, formula -0.008000
error, unpseudized moment    = 0.000220
error, rescaled moment       = 0.013866
smooth-moment error at L = 10.0 bohr: -0.5974 eV
augmented L^-3 term at L = 10.0 bohr: -1.7567 eV
local G=0 energy N C/L^3 at L = 10.0 bohr: 0.135717 hartree
L for a smooth-moment error of 10 meV = 39.09 bohr
no test failed
```
